Initial Shift of a Quantum-Well Ground Level under Interdiffusion

**The problem**

A carrier of constant mass m moves along z in a square well of width L. The potential is 0 for |z| < L/2 and V0 outside. The well and barrier materials interdiffuse with a constant diffusivity D, starting from abrupt walls at t = 0. The barrier fraction c(z,t), which is 0 in pure well material and 1 in pure barrier material, obeys

∂c/∂t = D ∂²c/∂z².

Except in part (e), the band edge is linear in composition, V = V0 c. Energies are measured from the bottom of the original well. Write τ = Dt, which is an area, and s = √τ, which is a length. The depth V0 is finite and held fixed while s becomes small. The initial ground state ψ is real and normalized, with energy E0 and density ρ = ψ². The subscript w marks values at the right wall, z = L/2.

**(a) Find V(z,τ). For s ≪ L, find the change of potential near the right wall and its zeroth and first moments about the wall. Is the change small?**

*Answer.* An initial point source spreads into the Gaussian (4πτ)^(−1/2) exp[−(z−z')²/4τ]. The missing barrier material initially fills the well with unit fraction, so

V = V0 {1 − ∫ from −L/2 to L/2 of (4πτ)^(−1/2) exp[−(z−z')²/4τ] dz'}.

The substitution y = (z'−z)/2s turns the integral into error functions:

V(z,τ) = V0 {1 − ½ erf[(L/2−z)/2s] − ½ erf[(L/2+z)/2s]}.

Put x = z − L/2. Near the right wall the last error function is 1, up to a correction exponentially small in (L/2s)². Hence V = (V0/2)[1 + erf(x/2s)]. Subtracting the initial step, which is 0 for x < 0 and V0 for x > 0, gives

δV(x) = −sgn(x) (V0/2) erfc(|x|/2s).

The potential rises inside the well and falls outside it. Beside the wall the change is V0/2 in size however short the time, so it is not small in height; it is small in width. Its moments therefore decide what it does to the level. Since δV is odd,

M0 = ∫ δV dx = 0.

For the first moment, both sides contribute equally. With x = 2sy,

M1 = ∫ x δV dx = −V0 ∫₀^∞ x erfc(x/2s) dx = −4V0 s² ∫₀^∞ y erfc(y) dy.

Integration by parts gives ∫₀^∞ y erfc(y) dy = (1/√π) ∫₀^∞ y² exp(−y²) dy = 1/4, so

M1 = −V0 s² = −V0 τ.

**(b) Find the initial density and its gradient at the right wall in terms of E0, V0, L and the decay constant κ.**

*Answer.* The even ground state is

ψ = A cos kz for |z| < L/2,
ψ = A cos(kL/2) exp[−κ(|z|−L/2)] outside,

with k² = 2mE0/ħ² and κ² = 2m(V0−E0)/ħ². Define K² = k² + κ² = 2mV0/ħ². Because the mass is the same on both sides, ψ' is continuous, which requires

k tan(kL/2) = κ.

It follows that cos²(kL/2) = 1/(1+κ²/k²) = k²/K² = E0/V0.

The normalization integral, divided by A², is

L/2 + sin(kL)/2k + cos²(kL/2)/κ.

The matching condition turns the second term into cos²(kL/2) κ/k². The last two terms then add up to

cos²(kL/2) (κ² + k²)/(k²κ) = (k²/K²) K²/(k²κ) = 1/κ.

Thus A²(L/2 + 1/κ) = 1, or A² = 2κ/(2+κL), and

ρ_w = A² cos²(kL/2) = (E0/V0) · 2κ/(2+κL).

Just outside the wall ρ falls as exp(−2κx), so

ρ'_w = −2κρ_w.

The gradient just inside is the same, because ψ and ψ' are continuous. With a mass that jumps at the wall, ψ' would jump too, and "the wall gradient" would no longer be a single number.

**(c) Find the leading shift in first-order perturbation theory. Interpret it and examine narrow and wide wells.**

*Answer.* The first-order shift is ∫ δV ρ dz. Near the right wall ρ = ρ_w + ρ'_w x + O(x²). The constant multiplies M0 = 0 and the linear term multiplies M1:

shift from one wall = ρ'_w M1 = −V0 ρ'_w τ.

The left wall gives the same by reflection. Since ρ'_w is negative,

E − E0 = Sτ + …, with S = 2V0 |ρ'_w|.

Inserting part (b),

S = 4κV0ρ_w = 8κ²E0/(2+κL) > 0.

Diffusion raises the potential just inside the wall by as much as it lowers it just outside. If the density were flat across the wall, the two effects would cancel. The density is higher inside, so the rise wins, and the difference is set by the gradient. The shift is linear in time because both the width of the disturbed region and the density difference across it grow as √τ.

For a narrow well, KL ≪ 1, the level lies near the top: E0 ≈ V0, k ≈ K and κ ≈ k²L/2 ≈ K²L/2. Then

S ≈ 4κ²V0 ≈ K⁴L²V0.

For a wide or deep well, KL ≫ 1, one has κ ≈ K and k ≈ π/L, so

S ≈ 8KE0/L ≈ 4π²ħ²K/(mL³).

At fixed V0 and m, S thus vanishes both for L → 0 and for L → ∞, and must have a maximum at some intermediate width. In both limits s → 0 is taken first, so that s ≪ L still holds.

**(d) Since δV is not small in height, justify the result of (c). Find the next term in s and the length scale that limits the linear law.**

*Answer.* Two contributions of order s³ arise, one from first-order and one from second-order perturbation theory.

*First order.* From ψ'' = (2m/ħ²)(V−E0)ψ and ρ'' = 2ψ'² + 2ψψ'', the second derivative of the density jumps at the wall by

Δρ'' = ρ''(outside) − ρ''(inside) = 4mV0ρ_w/ħ².

The term ½ρ''x² in ρ therefore has an odd part, which the odd δV picks out. Per wall it contributes

−(V0/4) Δρ'' ∫₀^∞ x² erfc(x/2s) dx.

The integral is 8s³ ∫₀^∞ y² erfc(y) dy = 8s³ · (2/3√π) ∫₀^∞ y³ exp(−y²) dy = 8s³/(3√π), since the last integral is ½. The contribution per wall is

−8mV0²ρ_w s³/(3√π ħ²).

*Second order.* With G(z,z') = Σ ψ_n(z)ψ_n*(z')/(E_n−E0), summed over all states but the ground state and including the continuum, the second-order energy is

E2 = −∫∫ δV(z)ψ(z) G(z,z') δV(z')ψ(z') dz dz'.

G obeys (H−E0)G = δ(z−z') − ψ(z)ψ(z'), where H is the initial Hamiltonian. The delta function forces a kink, so near one wall

G = −(m/ħ²)|x−x'| + R(x,x').

The remainder R has continuous first derivatives and bounded second derivatives near the wall. Its constant and linear terms each meet at least one factor M0 = 0; what is left is of order s⁴. The variation of ψ across the disturbed region, and the coupling between the two walls, also enter at s⁴. Up to that order, one wall gives

E2 = (mρ_w/ħ²) ∫∫ δV(x) |x−x'| δV(x') dx dx'.

Let W(x) be the integral of δV from −∞ to x. It vanishes at both ends because M0 = 0. Integrating by parts in x and in x', and using ∂²|x−x'|/∂x∂x' = −2δ(x−x'), one finds

E2 = −(2mρ_w/ħ²) ∫ W² dx.

To evaluate this, note that W'' = δV' equals V0 times a normalized Gaussian of variance 2s² minus V0 δ(x). The Fourier transform of W is therefore V0[1−exp(−q²s²)]/q². Parseval's theorem with q = p/s gives

∫ W² dx = (V0²s³/2π) J, J = ∫ from −∞ to ∞ of [1−exp(−p²)]²/p⁴ dp.

Replace the square by [1−exp(−ap²)][1−exp(−bp²)]. The integral then vanishes at a = 0 and at b = 0, and its derivative ∂²/∂a∂b is ∫ exp[−(a+b)p²] dp = √π (a+b)^(−1/2). Integrating back over 0 < a, b < 1,

J = √π ∫₀¹ 2[(a+1)^(1/2) − a^(1/2)] da = (4√π/3)(2√2 − 2) = 8√π(√2−1)/3.

Hence ∫ W² dx = 4(√2−1)V0²s³/(3√π), and the second-order energy per wall is

−8(√2−1) mV0²ρ_w s³/(3√π ħ²).

*Higher orders.* The first-order change of the wave function is of order s², because M0 = 0. The third-order energy contains two such factors and one δV of width s, so it is of order s⁵. Each further order brings another factor GδV, which is of order s. None of them reaches the s² or s³ terms.

*Result.* The two cubic contributions combine through 1 + (√2−1) = √2. For both walls,

E = E0 + Sτ − Cτ^(3/2) + O(τ²),
C = 16√2 mV0²ρ_w/(3√π ħ²).

This justifies the slope found in (c). The first part of C comes from the jump in the curvature of the initial density at the wall, the second from the wave function adjusting to the new potential, which lowers the energy.

The relative fall below the linear law is, to leading order, s/s*, where

s* = S/C = 3√π κħ²/(4√2 mV0) = 3√π κ/(2√2 K²) ≈ 1.88 κ/K².

For a deep well κ ≈ K and s* ≈ 1.88/K, which shrinks as V0 grows. The slope S grows as √V0 at the same time, but over a vanishing range of τ. The linear law therefore cannot be used for infinitely high walls at fixed τ.

**(e) Suppose the band edge is slightly curved in composition, V = V0[c − bc(1−c)] with constant b. What happens to the initial linear rise?**

*Answer.* The pure materials keep their band edges, but mixed material lies lower if b > 0. The added potential has one sign, so its zeroth moment does not vanish. With c = ½[1+erf(x/2s)] at the right wall, c(1−c) = ¼[1−erf²(x/2s)], and

∫ c(1−c) dx = (s/2) ∫ [1−erf²(y)] dy over all y.

Two integrations by parts give

∫ [1−erf²(y)] dy = (4/√π) ∫ y exp(−y²) erf(y) dy = (4/π) ∫ exp(−2y²) dy = 2√(2/π).

So ∫ c(1−c) dx = s√(2/π). Multiplying by −bV0ρ_w and by two walls, the leading extra shift is

δE_b = −2√(2/π) bV0ρ_w √τ.

At early enough times this exceeds any linear term. For b > 0 the level first falls. For a continuous profile, the early rise is thus linear in time only if the change of potential at the wall has no zeroth moment. A band edge linear in composition ensures this, and it also fixes the first moment that gives the slope S of part (c).

**(f) Evaluate the results for an electron in an 8 nm GaAs well between Al₀.₃Ga₀.₇As barriers. Take V0 = 240 meV, m = 0.067 electron masses, D = 10⁻¹⁶ cm²/s and t = 10 s. How far can the linear law be trusted?**

*Answer.* Since 1 cm² = 10¹⁴ nm², D = 0.01 nm²/s. Thus τ = 0.1 nm² and s = 0.316 nm. Solving the matching condition numerically gives E0 = 44.87 meV and κ = 0.5858 nm⁻¹. Then κL = 4.686 and

ρ_w = (44.87/240) × 2(0.5858)/(6.686) = 0.0328 nm⁻¹,
ρ'_w = −2(0.5858)(0.03276) = −0.0384 nm⁻²,
S = 2 × 240 × 0.03838 = 18.42 meV/nm².

The initial rate is SD = 0.184 meV/s. The formula of part (d) gives C = 7.06 meV/nm³, so s* = 18.42/7.06 = 2.61 nm. For the whole anneal,

linear term: 18.42 × 0.1 = 1.84 meV,
cubic term: −7.06 × 0.0316 = −0.22 meV,
sum: 1.62 meV.

For comparison, the Schrödinger equation can be integrated numerically outward from the centre through the error-function profile and matched to a decaying exponential. The shifts in meV are:

τ = 0.01 nm²: numerical 0.178, linear 0.184, two terms 0.177
τ = 0.10 nm²: numerical 1.66, linear 1.84, two terms 1.62
τ = 1.00 nm²: numerical 14.6, linear 18.4, two terms 11.4

Relative to the numerical shift, the linear law is 4 % too high at the first entry, 11 % at the second and 26 % at the third. The two-term law is too low by 0.2 %, 3 % and 22 %. At the last entry s = 1 nm is no longer small against s*, and the cubic term overcorrects almost as much as the linear law errs.

The parameters are rough values for a short anneal under a dielectric cap. D in particular depends strongly on temperature, cap and defects, so the 10 s shift is an illustration and not a prediction for a given wafer. The length s is close to the spacing of atomic layers, which makes a continuous profile questionable. The following changes to the numerical shift of 1.66 meV were computed one at a time, with D and t fixed and the initial level recomputed where the model alters it:

- Atoms hopping at random between layers 0.286 nm apart: −0.1 %.
- A mass rising linearly with composition to 0.092 electron masses in the barrier: +2 %.
- A nonparabolic mass m[1+(E−V)/E_g] with E_g = 1.42 eV: −4 %.
- Walls already smeared by a diffusion length of 0.286 nm before the anneal: −6 %.
- Band-edge curvature with an assumed b = 0.10: −25 %.

The last assumption matters most in this set. The sign of b is assumed as well as its size; a negative b would raise the shift instead. For b = 0.10, part (e) gives an extra shift of −0.40 meV at 10 s. At the earlier time t = 0.46 s this extra shift and the linear term would be equal in size. The diffusion length is then only 0.07 nm, well below a layer spacing, so the continuum model fails there. If atoms hop between layers of spacing a = 0.286 nm, a fraction τ/a² of them has at first crossed the wall, and the two layers beside it are mixed to that extent. For both walls together the curvature then lowers the level by about 4bV0ρ_wτ/a, which is linear in time. Compared with the rise Sτ = 4κV0ρ_wτ this is a fraction b/(κa) ≈ 0.6, so for these numbers the level rises from the start and the initial dip of part (e) does not occur. The reduced shift at 10 s remains a real concern if the alloy's band edge is curved by that much.

An optical transition also includes the hole. For a heavy hole of 0.35 electron masses in a well 130 meV deep, again rough values, the numerical shift is 0.80 meV. The electron and hole levels together move the transition up by 2.5 meV, with the change of exciton binding left out. This is about a tenth of the thermal energy at 300 K, 25.9 meV, so thermal broadening can easily exceed the shift at room temperature. Strain and a composition-dependent D are also left out.
